**Rank-one update of a breakdown-path conductance**

Adding a link of conductance $g$ changes the network conductance by $gD^2/(1+g\rho)$. Here $D$ is the link's potential difference at unit bias before it is added, and $\rho$ is the resistance between its ends with the electrodes shorted together. The program asserts this formula symbolically for all ten node pairs of a small network, and numerically against full Laplacian solves in 200 random trials. It also asserts the changed potentials, link removal, the saturation and link-power limits, and the ranking of further links. In the oxide example, closure raises the conductance from 84.6 pS to 1.1905 µS, and the update and full solve differ by $3\times10^{-15}$ relative to the latter. The output also shows the smaller rounding error of the voltage-driven form and the joint effect of two further links. Estimates of non-ohmic hopping, heating and Coulomb shifts show where the linear model ceases to be reliable.

## Program and output

```python
"""
Result under test: in a linear resistor network with substrate at 0 and gate
at 1, a new link of conductance g between a and b changes the conductance by
    gain = g * drop**2 / (1 + g*rho).
drop : potential difference between a and b before the link is added
rho  : resistance between a and b with the two electrodes shorted together
Z    : inverse of the interior Laplacian, padded by zeros for the electrodes
phi  : node potentials at unit bias
Conductance is in microsiemens, resistance in megohms, length in nanometres.
The reference is a current-driven solve of the full Laplacian.
"""
import itertools
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const


def laplacian(edges, size):
    L = np.zeros((size, size))
    for a, b, g in edges:
        L[a, a] += g
        L[b, b] += g
        L[a, b] -= g
        L[b, a] -= g
    return L


def full_solve(edges, n):
    """Ground the substrate (index n), inject current at the gate (n+1)."""
    keep = list(range(n)) + [n + 1]
    M = laplacian(edges, n + 2)[np.ix_(keep, keep)]
    current = np.zeros(n + 1)
    current[-1] = 1.0
    v = np.linalg.solve(M, current)
    phi = np.concatenate([v[:n], [0.0, v[-1]]]) / v[-1]
    return 1.0 / v[-1], phi


def prepare(edges, n):
    """Voltage-driven state; conductance from power at unit bias."""
    L = laplacian(edges, n + 2)
    Z = np.zeros((n + 2, n + 2))
    Z[:n, :n] = np.linalg.inv(L[:n, :n])
    phi = np.zeros(n + 2)
    phi[:n] = Z[:n, :n] @ (-L[:n, n + 1])
    phi[n + 1] = 1.0
    G = sum(g * (phi[a] - phi[b])**2 for a, b, g in edges)
    return G, phi, Z


def score(state, a, b, g):
    _, phi, Z = state
    drop = phi[a] - phi[b]
    rho = Z[a, a] + Z[b, b] - 2 * Z[a, b]
    return g * drop**2 / (1 + g * rho), drop, rho


def commit(state, a, b, g):
    G, phi, Z = state
    gain, drop, rho = score(state, a, b, g)
    z = Z[:, a] - Z[:, b]
    factor = g / (1 + g * rho)
    return G + gain, phi - factor * drop * z, Z - factor * np.outer(z, z)


# Exact symbolic test: determinant ratio of the full Laplacian, all link types
gs = sp.symbols('g', positive=True)
small = [(3, 0, 2), (0, 1, 3), (1, 4, 5), (3, 2, 7), (2, 4, 1), (1, 2, 4)]


def symbolic_laplacian(edges):
    L = sp.zeros(5, 5)
    for a, b, g in edges:
        L[a, a] += g
        L[b, b] += g
        L[a, b] -= g
        L[b, a] -= g
    return L


def determinant_conductance(edges):
    L = symbolic_laplacian(edges)
    with_gate = L.extract([0, 1, 2, 4], [0, 1, 2, 4])
    return with_gate.det() / L.extract([0, 1, 2], [0, 1, 2]).det()


Ls = symbolic_laplacian(small)
Zs = sp.zeros(5, 5)
Zs[:3, :3] = Ls[:3, :3].inv()
phis = list(Zs[:3, :3] * (-Ls[:3, 4])) + [sp.Integer(0), sp.Integer(1)]
G_small = determinant_conductance(small)
symbolic_cases = 0
for a, b in itertools.combinations(range(5), 2):
    drop_s = phis[a] - phis[b]
    rho_s = Zs[a, a] + Zs[b, b] - 2 * Zs[a, b]
    formula = G_small + gs * drop_s**2 / (1 + gs * rho_s)
    direct = determinant_conductance(small + [(a, b, gs)])
    assert sp.simplify(formula - direct) == 0
    symbolic_cases += 1

# Random networks: conductance, potentials, and removal of the link
rng = np.random.default_rng(7)
n_random = 40
random_edges = [(n_random, 0, 1.0), (n_random - 1, n_random + 1, 1.0)]
random_edges += [(i, i + 1, 10**rng.uniform(-2, 0)) for i in range(n_random - 1)]
for _ in range(70):
    a, b = rng.choice(n_random + 2, 2, replace=False)
    random_edges.append((int(a), int(b), 10**rng.uniform(-2, 0)))
random_state = prepare(random_edges, n_random)
random_error = 0.0
random_trials = 200
for _ in range(random_trials):
    a, b = (int(k) for k in rng.choice(n_random + 2, 2, replace=False))
    g = 10**rng.uniform(-2, 2)
    new = commit(random_state, a, b, g)
    G_ref, phi_ref = full_solve(random_edges + [(a, b, g)], n_random)
    random_error = max(random_error, abs(new[0] / G_ref - 1))
    assert np.allclose(new[1], phi_ref, atol=1e-10, rtol=0)
    assert G_ref >= random_state[0] * (1 - 1e-11)
    back = commit(new, a, b, -g)
    assert abs(back[0] / random_state[0] - 1) < 1e-9
assert random_error < 1e-10

# Removing the only link of a dangling node makes the denominator vanish
dangling = prepare([(2, 0, 1.0), (0, 3, 1.0), (0, 1, 2.0)], 2)
assert abs(1 - 2.0 * score(dangling, 0, 1, -1.0)[2]) < 1e-12

# Defect cluster in the oxide
thickness, spacing = 5.0, 1.0
g_link = 5.0
barrier_eV, mass_ratio = 3.1, 0.42
kappa = math.sqrt(2 * mass_ratio * const.m_e * barrier_eV * const.e) / const.hbar * 1e-9
sites = [(0, 0, 1), (0, 0, 2), (1, 0, 1), (1, 0, 2), (0, 0, 3),
         (1, 0, 3), (1, 0, 4), (2, 0, 3), (2, 0, 4)]
n = len(sites)
SUB, GATE = n, n + 1
names = [str(s).replace(' ', '') for s in sites] + ['substrate', 'gate']
links = [(SUB, 0), (0, 1), (1, 3), (SUB, 2), (2, 3), (1, 4),
         (5, 6), (6, GATE), (5, 7), (7, 8)]
new_a, new_b = 5, 3


def distance(a, b):
    if b == SUB:
        return sites[a][2] * spacing
    if b == GATE:
        return thickness - sites[a][2] * spacing
    return spacing * math.dist(sites[a], sites[b])


pairs = [(a, b) for a, b in itertools.combinations(range(n + 2), 2)
         if (a, b) != (SUB, GATE)]


def gap_edges(scale=1.0, reach=100.0):
    return [(a, b, scale * g_link * math.exp(-2 * kappa * distance(a, b)))
            for a, b in pairs if distance(a, b) <= reach]


defect_edges = [(a, b, g_link) for a, b in links]
before_edges = gap_edges() + defect_edges
after_edges = before_edges + [(new_a, new_b, g_link)]
before = prepare(before_edges, n)
gain, drop, rho = score(before, new_a, new_b, g_link)
after = commit(before, new_a, new_b, g_link)
G_before_full, _ = full_solve(before_edges, n)
G_after_full, phi_after_full = full_solve(after_edges, n)
drop_after = phi_after_full[new_a] - phi_after_full[new_b]
assert abs(before[0] / G_before_full - 1) < 1e-8
assert abs(after[0] / G_after_full - 1) < 1e-11
assert abs(drop_after - drop / (1 + g_link * rho)) < 1e-11

# Independent series-parallel reduction without tunnelling gaps
root_resistance = 1 / (g_link / 3 + g_link / 2)
G_reduced = 1 / (root_resistance + 1 / g_link + 2 / g_link)
assert abs(G_after_full / G_reduced - 1) < 1e-3

# Saturation and greatest link power at fixed terminal bias
g_match = 1 / rho
G_saturated, _ = full_solve(before_edges + [(new_a, new_b, 1e6 * g_match)], n)
assert abs((G_saturated - before[0]) / (drop**2 / rho) - 1) < 3e-6
link_powers = []
for ratio in (0.8, 1.0, 1.25):
    _, p = full_solve(before_edges + [(new_a, new_b, ratio * g_match)], n)
    link_powers.append(ratio * g_match * (p[new_a] - p[new_b])**2)
assert link_powers[1] > max(link_powers[0], link_powers[2])

# Rounding of the voltage-driven and current-driven updates
mp.mp.dps = 45


def precise_conductance(edges):
    size = n + 1
    M = mp.matrix(size, size)
    position = {i: i for i in range(n)}
    position[GATE] = n
    for a, b, g in edges:
        value = mp.mpf(g)
        ends = [position[k] for k in (a, b) if k != SUB]
        for k in ends:
            M[k, k] += value
        if len(ends) == 2:
            M[ends[0], ends[1]] -= value
            M[ends[1], ends[0]] -= value
    source = mp.matrix(size, 1)
    source[n] = 1
    return 1 / mp.lu_solve(M, source)[n]


keep = list(range(n)) + [GATE]
X = np.linalg.inv(laplacian(before_edges, n + 2)[np.ix_(keep, keep)])
R_open = X[n, n]
w = X[new_a, n] - X[new_b, n]
r_open = X[new_a, new_a] + X[new_b, new_b] - 2 * X[new_a, new_b]
error_voltage = error_current = 0.0
for g in g_link * np.array([0.5, 0.7, 1.0, 1.3, 1.7, 2.0]):
    g = float(g)
    reference = precise_conductance(before_edges + [(new_a, new_b, g)])
    G_v = before[0] + score(before, new_a, new_b, g)[0]
    G_c = 1 / (R_open - g * w**2 / (1 + g * r_open))
    error_voltage = max(error_voltage, float(abs(mp.mpf(float(G_v)) / reference - 1)))
    error_current = max(error_current, float(abs(mp.mpf(float(G_c)) / reference - 1)))
assert error_voltage < 1e-13 and error_current < 1e-7
assert error_current > 10 * error_voltage

# Growth from an oxide with gaps only, one rank-one update per defect link
grown_edges = gap_edges()
grown = prepare(grown_edges, n)
growth_error = 0.0
for a, b in links[::-1] + [(new_a, new_b)]:
    grown = commit(grown, a, b, g_link)
    grown_edges = grown_edges + [(a, b, g_link)]
    growth_error = max(growth_error, abs(grown[0] / full_solve(grown_edges, n)[0] - 1))
assert growth_error < 1e-6

# Ranking of all empty nearest-neighbour bonds after closure
occupied = {frozenset(p) for p in links + [(new_a, new_b)]}
candidates = [(a, b) for a, b in pairs
              if abs(distance(a, b) - spacing) < 1e-9
              and frozenset((a, b)) not in occupied]
ranked = sorted(((score(after, a, b, g_link)[0], a, b) for a, b in candidates),
                reverse=True)
solved = []
for value, a, b in ranked:
    solved_gain = full_solve(after_edges + [(a, b, g_link)], n)[0] - G_after_full
    assert abs(solved_gain - value) < 1e-10
    solved.append(solved_gain)
assert solved == sorted(solved, reverse=True)
first, second = ranked[:2]
joint_gain = full_solve(after_edges + [(first[1], first[2], g_link),
                                       (second[1], second[2], g_link)], n)[0] - G_after_full
two_step = commit(commit(after, first[1], first[2], g_link), second[1], second[2], g_link)
assert abs(two_step[0] - after[0] - joint_gain) < 1e-10
assert joint_gain > 1.01 * (first[0] + second[0])

# Model sensitivities
strong_gaps = gap_edges(scale=10.0) + defect_edges
G_before_strong = prepare(strong_gaps, n)[0]
G_after_strong = full_solve(strong_gaps + [(new_a, new_b, g_link)], n)[0]
G_before_short = prepare(gap_edges(reach=1.01 * spacing) + defect_edges, n)[0]
weakened = commit(after, 5, 6, -0.9 * g_link)[0]
assert abs(weakened / full_solve(after_edges + [(5, 6, -0.9 * g_link)], n)[0] - 1) < 1e-10

# Sizes of neglected physical effects
temperature, read_bias, high_bias = 300.0, 0.05, 1.0
thermal_voltage = const.k * temperature / const.e


def hopping_excess(bias):
    x = drop_after * bias / (2 * thermal_voltage)
    return math.sinh(x) / x


radius = 0.5e-9
oxide_thermal_conductivity = 1.4
thermal_resistance = 1 / (4 * oxide_thermal_conductivity * radius)
heat_read = after[0] * 1e-6 * read_bias**2 * thermal_resistance
heat_high = after[0] * 1e-6 * high_bias**2 * thermal_resistance
quantum_uS = 2 * const.e**2 / const.h * 1e6
silicon_resistivity_ohm_cm = 1e-3
spreading_Mohm = silicon_resistivity_ohm_cm * 1e-2 / (4 * radius) * 1e-6
relative_permittivity = 3.9
coulomb_eV = const.e / (4 * math.pi * const.epsilon_0 * relative_permittivity
                      * spacing * 1e-9)
area_nm2 = 1e6
direct_uS = quantum_uS * area_nm2 * math.exp(-2 * kappa * thickness)

print(f"Exact symbolic link cases: {symbolic_cases}")
print(f"Random trials: {random_trials}; largest relative error: {random_error:.1e}")
print(f"Oxide thickness: {thickness:.1f} nm; grid spacing: {spacing:.1f} nm")
print(f"Interior nodes: {n}; defect links before closure: {len(links)}")
print("Defect links: " + "; ".join(f"{names[a]}-{names[b]}" for a, b in links[:5]))
print("Defect links, continued: " + "; ".join(f"{names[a]}-{names[b]}" for a, b in links[5:]))
print(f"New link: {names[new_a]}-{names[new_b]}")
print(f"Conductance of one defect link: {g_link:.2f} uS")
print(f"Barrier: {barrier_eV:.2f} eV; tunnelling mass: {mass_ratio:.2f} electron masses")
print(f"Tunnelling decay constant: {kappa:.4f} 1/nm")
print(f"Conductance of an empty 1 nm gap: {g_link*math.exp(-2*kappa)*1e6:.2f} pS")
print(f"G before, update state: {before[0]*1e6:.3f} pS")
print(f"G before, full solve: {G_before_full*1e6:.3f} pS")
print(f"Potential of upper end before: {before[1][new_a]:.7f} of bias")
print(f"Potential of lower end before: {before[1][new_b]:.7f} of bias")
print(f"Drop D before: {drop:.7f} of bias")
print(f"Shorted-electrode resistance rho: {rho:.6f} Mohm")
print(f"Denominator 1+g*rho: {1+g_link*rho:.6f}")
print(f"Conductance gain: {gain:.7f} uS")
print(f"G after, rank-one update: {after[0]:.9f} uS")
print(f"G after, full solve: {G_after_full:.9f} uS")
print(f"Relative difference of the two: {abs(after[0]/G_after_full-1):.1e}")
print(f"G after, series-parallel without gaps: {G_reduced:.7f} uS")
print(f"Resistance after: {1/after[0]:.6f} Mohm; G ratio after/before: {after[0]/before[0]:.3e}")
print(f"Drop across new link after: {drop_after:.6f} of bias")
print(f"Largest possible gain: {drop**2/rho:.6f} uS")
print(f"Link conductance for greatest link power: {g_match:.6f} uS")
print(f"Open-gate R before: {R_open:.4e} Mohm; open-gate r: {r_open:.4e} Mohm")
print(f"Largest relative rounding error, voltage form: {error_voltage:.1e}")
print(f"Largest relative rounding error, current form: {error_current:.1e}")
print(f"Growth by {len(links)+1} updates, largest relative difference from current-driven solve: {growth_error:.1e}")
for value, a, b in ranked:
    print(f"Next link {names[a]}-{names[b]}: gain {value:.6f} uS")
print(f"Best two gains, summed: {first[0]+second[0]:.6f} uS; joint: {joint_gain:.6f} uS")
print(f"Gaps ten times stronger: before {G_before_strong*1e6:.2f} pS, after {G_after_strong:.6f} uS")
print(f"Dropping gaps beyond 1 nm shifts G before by {100*(G_before_short/before[0]-1):.3f} %")
print(f"Link {names[5]}-{names[6]} cut to one tenth: G after {weakened:.6f} uS")
print(f"Temperature: {temperature:.0f} K; read bias: {read_bias:.2f} V")
print(f"Read current after: {after[0]*read_bias*1e3:.3f} nA")
print(f"Gap field before: {drop*read_bias*10/spacing:.3f} MV/cm at read, {drop*high_bias*10/spacing:.2f} MV/cm at 1 V")
print(f"Hopping sinh factor, new link at its ohmic drop: {hopping_excess(read_bias):.4f} at read, {hopping_excess(high_bias):.2f} at 1 V")
print(f"Oxide thermal conductivity: {oxide_thermal_conductivity:.1f} W/(m K); disk radius: {radius*1e9:.1f} nm")
print(f"Heating estimate (ohmic current, all heat in one disk): {heat_read:.2f} K at read, {heat_high:.0f} K at 1 V")
print(f"Conductance quantum: {quantum_uS:.3f} uS; G after/quantum: {100*after[0]/quantum_uS:.2f} %")
print(f"Silicon resistivity: {silicon_resistivity_ohm_cm:.0e} ohm cm; diffusive spreading/path resistance (far too low for a disk smaller than the mean free path): {100*spreading_Mohm*after[0]:.2f} %")
print(f"Direct tunnelling estimate, 1 um2, one channel per nm2: {direct_uS*1e-6:.1e} S")
print(f"Unscreened Coulomb shift at 1 nm: {coulomb_eV:.3f} eV; kT: {thermal_voltage:.5f} eV")
print(f"Boltzmann factor of that shift: {math.exp(coulomb_eV/thermal_voltage):.1e}")
print("PASS")
```

It prints:

```
Exact symbolic link cases: 10
Random trials: 200; largest relative error: 3.4e-14
Oxide thickness: 5.0 nm; grid spacing: 1.0 nm
Interior nodes: 9; defect links before closure: 10
Defect links: substrate-(0,0,1); (0,0,1)-(0,0,2); (0,0,2)-(1,0,2); substrate-(1,0,1); (1,0,1)-(1,0,2)
Defect links, continued: (0,0,2)-(0,0,3); (1,0,3)-(1,0,4); (1,0,4)-gate; (1,0,3)-(2,0,3); (2,0,3)-(2,0,4)
New link: (1,0,3)-(1,0,2)
Conductance of one defect link: 5.00 uS
Barrier: 3.10 eV; tunnelling mass: 0.42 electron masses
Tunnelling decay constant: 5.8458 1/nm
Conductance of an empty 1 nm gap: 41.82 pS
G before, update state: 84.624 pS
G before, full solve: 84.624 pS
Potential of upper end before: 0.9999662 of bias
Potential of lower end before: 0.0000169 of bias
Drop D before: 0.9999493 of bias
Shorted-electrode resistance rho: 0.639956 Mohm
Denominator 1+g*rho: 4.199778
Conductance gain: 1.1904183 uS
G after, rank-one update: 1.190502940 uS
G after, full solve: 1.190502940 uS
Relative difference of the two: 3.1e-15
G after, series-parallel without gaps: 1.1904762 uS
Resistance after: 0.839981 Mohm; G ratio after/before: 1.407e+04
Drop across new link after: 0.238096 of bias
Largest possible gain: 1.562450 uS
Link conductance for greatest link power: 1.562608 uS
Open-gate R before: 1.1817e+04 Mohm; open-gate r: 1.1816e+04 Mohm
Largest relative rounding error, voltage form: 2.1e-15
Largest relative rounding error, current form: 5.3e-12
Growth by 11 updates, largest relative difference from current-driven solve: 1.7e-10
Next link (2,0,4)-gate: gain 0.280105 uS
Next link (0,0,3)-(1,0,3): gain 0.166667 uS
Next link (1,0,4)-(2,0,4): gain 0.075340 uS
Next link (0,0,1)-(1,0,1): gain 0.005176 uS
Best two gains, summed: 0.446772 uS; joint: 0.543089 uS
Gaps ten times stronger: before 845.82 pS, after 1.190744 uS
Dropping gaps beyond 1 nm shifts G before by -1.171 %
Link (1,0,3)-(1,0,4) cut to one tenth: G after 0.378867 uS
Temperature: 300 K; read bias: 0.05 V
Read current after: 59.525 nA
Gap field before: 0.500 MV/cm at read, 10.00 MV/cm at 1 V
Hopping sinh factor, new link at its ohmic drop: 1.0089 at read, 10.85 at 1 V
Oxide thermal conductivity: 1.4 W/(m K); disk radius: 0.5 nm
Heating estimate (ohmic current, all heat in one disk): 1.06 K at read, 425 K at 1 V
Conductance quantum: 77.481 uS; G after/quantum: 1.54 %
Silicon resistivity: 1e-03 ohm cm; diffusive spreading/path resistance (far too low for a disk smaller than the mean free path): 0.60 %
Direct tunnelling estimate, 1 um2, one channel per nm2: 3.2e-24 S
Unscreened Coulomb shift at 1 nm: 0.369 eV; kT: 0.02585 eV
Boltzmann factor of that shift: 1.6e+06
PASS
```
